# First-order quadrupolar splittings and the unshifted symmetric transitions: test program

```python
# Result under test: for a spin I >= 1 in a strong field, the quadrupole
# coupling shifts level m at first order by (nu_Q/6) f (3m^2 - I(I+1)), so
# line m -> m-1 moves by -nu_Q f (m - 1/2) and every m -> -m is unshifted.
# Symbols: nu_L Larmor frequency (Zeeman energy -nu_L m), C_Q coupling constant,
# eta asymmetry, nu_Q = 3 C_Q/(2I(2I-1)), theta and phi polar angles of the
# field in the principal frame of the field gradient,
# f = (3cos^2 theta - 1 + eta sin^2 theta cos 2phi)/2.
# w1sq, w2sq: squared gradient amplitudes that change m by 1 and by 2.
import math
import numpy as np
from scipy.special import lpmv


def m_values(spin):
    return spin - np.arange(int(round(2 * spin)) + 1)


def spin_matrices(spin):
    m = m_values(spin)
    raising = np.diag(np.sqrt(spin * (spin + 1) - m[1:] * (m[1:] + 1)), 1)
    ix = (raising + raising.T) / 2
    iy = (raising - raising.T) / 2j
    return ix.astype(complex), iy, np.diag(m).astype(complex)


def exact_levels(spin, larmor, coupling, eta, theta, phi):
    """Eigenvalues in principal-axis operators, ordered m = I, ..., -I."""
    ix, iy, iz = spin_matrices(spin)
    field = (math.sin(theta) * math.cos(phi) * ix
             + math.sin(theta) * math.sin(phi) * iy + math.cos(theta) * iz)
    quad = (3 * iz @ iz - spin * (spin + 1) * np.eye(len(iz))
            + eta * (ix @ ix - iy @ iy))
    h = -larmor * field + coupling / (4 * spin * (2 * spin - 1)) * quad
    return np.linalg.eigvalsh(h)


def orientation_factor(eta, theta, phi):
    return (3 * np.cos(theta)**2 - 1
            + eta * np.sin(theta)**2 * np.cos(2 * phi)) / 2


def first_order(spin, coupling, eta, theta, phi):
    nu_q = 3 * coupling / (2 * spin * (2 * spin - 1))
    m = m_values(spin)
    return (nu_q / 6 * orientation_factor(eta, theta, phi)
            * (3 * m**2 - spin * (spin + 1)))


def amplitudes(eta, theta, phi):
    f = orientation_factor(eta, theta, phi)
    square = (math.cos(theta)**2 + math.sin(theta)**2 / 4
              * ((1 - eta)**2 * math.cos(phi)**2
                 + (1 + eta)**2 * math.sin(phi)**2))
    w1sq = square - f**2
    return w1sq, 3 + eta**2 - 3 * f**2 - 4 * w1sq


def second_order(spin, larmor, coupling, eta, theta, phi):
    w1sq, w2sq = amplitudes(eta, theta, phi)
    a = coupling / (2 * spin * (2 * spin - 1))
    m, s = m_values(spin), spin * (spin + 1)
    return a**2 / larmor * m * (w1sq / 2 * (4 * s - 8 * m**2 - 1)
                                - w2sq / 8 * (2 * s - 2 * m**2 - 1))


# Quadrupole operator: integrals over an l=2 particle with spin 1/2,
# restricted to total spin 5/2, against the form built from spin operators.
x, weight = np.polynomial.legendre.leggauss(8)
azimuth = 2 * np.pi * np.arange(12) / 12
X, P = np.meshgrid(x, azimuth, indexing="ij")
W = np.repeat(weight[:, None], 12, axis=1) * 2 * np.pi / 12
R = np.sqrt(1 - X**2)
unit = [R * np.cos(P), R * np.sin(P), X]


def harmonic(l, m):
    if m < 0:
        return (-1)**(-m) * np.conj(harmonic(l, -m))
    norm = math.sqrt((2 * l + 1) / (4 * math.pi)
                     * math.factorial(l - m) / math.factorial(l + m))
    return norm * lpmv(m, l, X) * np.exp(1j * m * P)


Y = np.array([harmonic(2, m) for m in range(2, -3, -1)])
L, S = spin_matrices(2), spin_matrices(0.5)
lowering = (np.kron(L[0] - 1j * L[1], np.eye(2))
            + np.kron(np.eye(5), S[0] - 1j * S[1]))
state = np.zeros(10, dtype=complex)
state[0] = 1
multiplet = [state]
for m in m_values(2.5)[:-1]:
    state = lowering @ state / math.sqrt(8.75 - m * (m - 1))
    multiplet.append(state)
B = np.array(multiplet).T


def charge_quadrupole(a, b):
    density = W * (3 * unit[a] * unit[b] - (a == b))
    orbital = np.einsum("ixy,xy,jxy->ij", Y.conj(), density, Y)
    return B.conj().T @ np.kron(orbital, np.eye(2)) @ B


moment = charge_quadrupole(2, 2)[0, 0].real
assert abs(moment) > 0.1
J = spin_matrices(2.5)
for a in range(3):
    for b in range(3):
        form = (1.5 * (J[a] @ J[b] + J[b] @ J[a])
                - (a == b) * 8.75 * np.eye(6)) * moment / (2.5 * 4)
        assert np.allclose(charge_quadrupole(a, b), form, atol=1e-11)

# Odd and even parts in C_Q of exact levels isolate the first two orders.
rng = np.random.default_rng(7)
worst_first = worst_second = worst_even = 0.0
small = 1e-3
for spin in (1, 1.5, 2, 2.5, 3, 3.5, 4.5):
    for _ in range(12):
        geometry = (rng.uniform(0, 1), math.acos(rng.uniform(-1, 1)),
                    rng.uniform(0, 2 * math.pi))
        plus = exact_levels(spin, 1.0, small, *geometry)
        minus = exact_levels(spin, 1.0, -small, *geometry)
        odd = (plus - minus) / 2
        even = (plus + minus) / 2 + m_values(spin)
        err1 = np.max(abs(odd - first_order(spin, small, *geometry))) / small
        err2 = np.max(abs(even - second_order(spin, 1.0, small, *geometry)))
        worst_first = max(worst_first, err1)
        worst_second = max(worst_second, err2 / small**2)
        strong_p = exact_levels(spin, 1.0, 0.3, *geometry)
        strong_m = exact_levels(spin, 1.0, -0.3, *geometry)
        symmetric_p = strong_p[::-1] - strong_p
        symmetric_m = strong_m[::-1] - strong_m
        worst_even = max(worst_even, np.max(abs(symmetric_p - symmetric_m)))
assert worst_first < 1e-5    # remaining third-order part scales as small^2
assert worst_second < 1e-4   # fourth-order part and rounding
assert worst_even < 1e-12

# Orientation factor: zero mean over the sphere, extremes on principal axes.
for eta in (0.0, 0.4, 1.0):
    values = orientation_factor(eta, np.arccos(X), P)
    assert abs(np.sum(W * values) / (4 * np.pi)) < 1e-13
    T, F = np.meshgrid(np.linspace(0, np.pi, 181),
                       np.linspace(0, 2 * np.pi, 361), indexing="ij")
    values = orientation_factor(eta, T, F)
    assert abs(values.max() - 1) < 1e-12
    assert abs(values.min() + (1 + eta) / 2) < 1e-12
    on_x = orientation_factor(eta, np.pi / 2, 0.0)
    assert abs(on_x + (1 - eta) / 2) < 1e-12

# Worked model example, frequencies in MHz inside the calculation.
spin, larmor, coupling, eta = 2.5, 100.0, 3.0, 0.4
theta, phi = math.radians(30), math.radians(20)
geometry = (eta, theta, phi)
m = m_values(spin)
f = orientation_factor(*geometry)
nu_q = 3 * coupling / (2 * spin * (2 * spin - 1))
w1sq, w2sq = amplitudes(*geometry)
levels = exact_levels(spin, larmor, coupling, *geometry)
shift1 = first_order(spin, coupling, *geometry)
shift2 = second_order(spin, larmor, coupling, *geometry)
line_exact = (np.diff(levels) - larmor) * 1e3
line_first = -nu_q * f * (m[:-1] - 0.5) * 1e3
line_second = line_first + np.diff(shift2) * 1e3
sym_exact = (levels[::-1] - levels - 2 * m * larmor) * 1e3
sym_second = -2 * shift2 * 1e3
assert np.allclose(np.diff(shift1) * 1e3, line_first, atol=1e-9)
assert np.max(abs(sym_exact - sym_second)) < 0.02  # fourth order, kHz
inner_exact = line_exact[3] - line_exact[1]
inner_first = 2 * nu_q * f * 1e3
assert abs(inner_exact - inner_first) < 0.3        # third order, kHz

# Control: reversing C_Q reverses a satellite offset but keeps the central one.
reverse = exact_levels(spin, larmor, -coupling, *geometry)
line_reverse = (np.diff(reverse) - larmor) * 1e3
assert abs(line_reverse[2] - line_exact[2]) < 1e-8
assert abs(line_reverse[1] - line_exact[1]) > 100

double = exact_levels(spin, 2 * larmor, coupling, *geometry)
central_double = (double[3] - double[2] - 2 * larmor) * 1e3
assert abs(central_double / line_exact[2] - 0.5) < 0.01


def half(value):
    return f"{int(round(2 * value)):+d}/2"


print(f"Spin I = {spin}")
print(f"Larmor frequency nu_L = {larmor:.1f} MHz")
print(f"Coupling constant C_Q = {coupling:.1f} MHz")
print(f"Asymmetry eta = {eta:.1f}")
print(f"theta = {math.degrees(theta):.1f} deg")
print(f"phi = {math.degrees(phi):.1f} deg")
print(f"nu_Q = {nu_q * 1e3:.3f} kHz")
print(f"Orientation factor f = {f:.6f}")
print(f"First-order line spacing nu_Q f = {nu_q * f * 1e3:.3f} kHz")
print(f"|w1|^2 = {w1sq:.6f}, |w2|^2 = {w2sq:.6f}")
for i in range(3):
    print(f"First-order level shift, m = +-{int(2 * m[i])}/2: "
          f"{shift1[i] * 1e3:.3f} kHz")
print("Line offsets from nu_L in kHz: first order; to second order; exact")
for i in range(5):
    print(f"  {half(m[i])} -> {half(m[i + 1])}: {line_first[i] + 0.0:.3f}; "
          f"{line_second[i]:.3f}; {line_exact[i]:.3f}")
print("Symmetric offsets from 2m nu_L in kHz: second order; exact")
for i in range(3):
    print(f"  {half(m[i])} -> {half(-m[i])}: "
          f"{sym_second[i]:.4f}; {sym_exact[i]:.4f}")
print(f"Inner satellite separation, first order: {inner_first:.3f} kHz")
print(f"Inner satellite separation, exact: {inner_exact:.3f} kHz")
print(f"Central offset with C_Q reversed, exact: {line_reverse[2]:.4f} kHz")
print(f"Line +3/2 -> +1/2 with C_Q reversed, exact: {line_reverse[1]:.3f} kHz")
print(f"Central offset at nu_L = {2 * larmor:.1f} MHz, exact: "
      f"{central_double:.4f} kHz")
print(f"Largest first-order test error / C_Q: {worst_first:.1e}")
print(f"Largest second-order test error * nu_L / C_Q^2: {worst_second:.1e}")
print(f"Largest oddness of symmetric lines / nu_L: {worst_even:.1e}")
print("tests ok")
```

Output:

```
Spin I = 2.5
Larmor frequency nu_L = 100.0 MHz
Coupling constant C_Q = 3.0 MHz
Asymmetry eta = 0.4
theta = 30.0 deg
phi = 20.0 deg
nu_Q = 450.000 kHz
Orientation factor f = 0.663302
First-order line spacing nu_Q f = 298.486 kHz
|w1|^2 = 0.344228, |w2|^2 = 0.463179
First-order level shift, m = +-5/2: 497.477 kHz
First-order level shift, m = +-3/2: -99.495 kHz
First-order level shift, m = +-1/2: -397.981 kHz
Line offsets from nu_L in kHz: first order; to second order; exact
  +5/2 -> +3/2: -596.972; -594.598; -594.585
  +3/2 -> +1/2: -298.486; -298.666; -298.666
  +1/2 -> -1/2: 0.000; -1.031; -1.031
  -1/2 -> -3/2: 298.486; 298.306; 298.307
  -3/2 -> -5/2: 596.972; 599.346; 599.333
Symmetric offsets from 2m nu_L in kHz: second order; exact
  +5/2 -> -5/2: 3.3586; 3.3586
  +3/2 -> -3/2: -1.3899; -1.3899
  +1/2 -> -1/2: -1.0308; -1.0308
Inner satellite separation, first order: 596.972 kHz
Inner satellite separation, exact: 596.972 kHz
Central offset with C_Q reversed, exact: -1.0308 kHz
Line +3/2 -> +1/2 with C_Q reversed, exact: 298.307 kHz
Central offset at nu_L = 200.0 MHz, exact: -0.5154 kHz
Largest first-order test error / C_Q: 5.0e-08
Largest second-order test error * nu_L / C_Q^2: 7.3e-09
Largest oddness of symmetric lines / nu_L: 7.1e-15
tests ok
```
